# Does absorbing monoclinic β-Ga₂O₃ have fixed principal optical axes?

**Question**

I am modelling ellipsometry and polarized transmission of β-Ga₂O₃ around its ultraviolet absorption edge. The crystal is monoclinic, so I take b as one principal axis. For the other two, I planned to find one rotation in the a-c plane from the transparent region, keep it at all wavelengths, and fit a separate \(n\) and \(k\) along each rotated axis. A symmetric tensor can always be diagonalized, so is anything wrong with this? If so, is the error large enough to measure?

**Answer**

Yes: the tensor is symmetric, but that alone does not give it real principal axes. A real symmetric matrix can be diagonalized by a real rotation, but your permittivity is complex. Its real and imaginary parts are two different real symmetric matrices, and monoclinic symmetry does not make them share axes or keep either set fixed.

**What symmetry fixes**

Assume a homogeneous, nonmagnetic, reciprocal crystal with local response. Take \(x\parallel a\), \(y\parallel c^*\) and \(z\parallel -b\), measure angles from \(a\) towards \(c^*\), and use the time factor \(e^{-i\omega t}\), so that absorption means \(\varepsilon''>0\).

The twofold rotation about b is \(R=\mathrm{diag}(-1,-1,1)\). Invariance, \(\varepsilon=R\varepsilon R^T\), gives \(\varepsilon_{xz}=-\varepsilon_{xz}\) and \(\varepsilon_{yz}=-\varepsilon_{yz}\), so both vanish. But \(\varepsilon_{xy}\) is multiplied by \((-1)^2=1\) and survives. In an orthorhombic crystal, a second twofold axis along \(x\) or a mirror plane perpendicular to \(x\) reverses the sign of \(\varepsilon_{xy}\) and removes it. Here nothing does. The a-c block is

\[
\varepsilon=m\,\mathbf 1+S\sigma_z+T\sigma_x,\qquad
m=\frac{\varepsilon_{xx}+\varepsilon_{yy}}2,\quad
S=\frac{\varepsilon_{xx}-\varepsilon_{yy}}2,\quad T=\varepsilon_{xy},
\]

with Pauli matrices \(\sigma_z,\sigma_x\) and three independent complex spectra.

**Two rotations instead of one**

Rotate to the directions \(u=(\cos\psi,\sin\psi)\) and \(v=(-\sin\psi,\cos\psi)\). Since \(v^T\sigma_zu=-2\sin\psi\cos\psi\) and \(v^T\sigma_xu=\cos^2\psi-\sin^2\psi\), the off-diagonal element is

\[
v^T\varepsilon u=-S\sin2\psi+T\cos2\psi .
\]

Its real and imaginary parts vanish at separate angles:

\[
2\phi_R=\mathrm{atan2}(T',S'),\qquad 2\phi_I=\mathrm{atan2}(T'',S'').
\]

These choices mark the axis of the larger principal value of each part. One rotation serves both parts only if the real vectors \(w'=(S',T')\) and \(w''=(S'',T'')\) are parallel or antiparallel, or if one of them is zero. Their cross product tests this:

\[
C=S'T''-T'S''=|w'||w''|\sin2(\phi_I-\phi_R).
\]

A frame has two perpendicular axes, so I quote the misalignment \(\delta=\phi_I-\phi_R\) folded into \(\pm45^\circ\).

**Why the angles differ**

Let transition \(j\) have its dipole at angle \(\alpha_j\) and response \(L_j(E)\). It contributes \(L_jn_jn_j^T\), with \(n_j=(\cos\alpha_j,\sin\alpha_j)\). The double-angle formulas give

\[
S=\tfrac12\sum_jL_j\cos2\alpha_j,\qquad T=\tfrac12\sum_jL_j\sin2\alpha_j .
\]

Insert these in \(C\) and use \(\cos2\alpha_j\sin2\alpha_k-\sin2\alpha_j\cos2\alpha_k=\sin2(\alpha_k-\alpha_j)\):

\[
C=\tfrac14\sum_{j,k}L_j'L_k''\sin2(\alpha_k-\alpha_j)
=\tfrac14\sum_{j<k}\mathrm{Im}(L_j^*L_k)\sin2(\alpha_k-\alpha_j).
\]

The last step pairs \((j,k)\) with \((k,j)\), for which the sine changes sign. A pair contributes when its dipoles are neither parallel nor perpendicular and the phase difference between its responses is not a multiple of 180°.

For two Lorentz lines, \(L_j=F_j/D_j\) with \(D_j=E_j^2-E^2-i\gamma E\) and a common width \(\gamma\), we have \(L_1^*L_2=F_1F_2D_1D_2^*/|D_1D_2|^2\) and \(\mathrm{Im}(D_1D_2^*)=\gamma E(E_1^2-E_2^2)\). Hence

\[
C=\frac{F_1F_2\,\gamma E\,(E_1^2-E_2^2)}{4|D_1D_2|^2}\sin2(\alpha_2-\alpha_1).
\]

For different resonance energies and oblique dipoles this is nonzero at every \(E>0\). With more lines, terms can cancel at isolated energies.

Two limits are useful. If all dipoles are mutually parallel or perpendicular, every sine vanishes and the frame is fixed, but monoclinic symmetry does not demand that arrangement. If \(\gamma=0\) exactly, then below the edge \(\varepsilon''=0\) and \(\phi_I\) is undefined, yet \(\phi_R\) still turns because the \(L_j'\) grow at different rates. So even the transparent region does not supply one constant angle.

**Numbers for a model near the edge**

Take three Lorentz lines with round parameters, roughly in the β-Ga₂O₃ regime but not fitted to data:

- 5.0 eV, width 0.4 eV, strength 2 eV², dipole at 110°
- 5.4 eV, width 0.4 eV, strength 2 eV², dipole at 30°
- 6.5 eV, width 1.0 eV, strength 6 eV², dipole at 80°

The isotropic background permittivity is 3.2. The angles are:

| \(E\) (eV) | \(\phi_R\) | \(\phi_I\) | \(\delta\) |
|---|---|---|---|
| 2.0 | 81° | 82° | 1° |
| 4.6 | 88° | 99° | 11° |
| 5.0 | 52° | 105° | −36° |
| 5.2 | 36° | 76° | 40° |
| 5.4 | 51° | 39° | −12° |
| 6.0 | 87° | 77° | −10° |

With the widths set to zero, \(\phi_R\) still turns by 10° between 2.0 and 4.6 eV. Most of that turn lies just below the first line: it is 0.7° by 3.0 eV and 3° by 4.0 eV.

At 5.0 eV (248 nm), \(S=-0.0531-0.3798i\) and \(T=0.2240-0.2242i\). Therefore

\[
C=(-0.0531)(-0.2242)-(0.2240)(-0.3798)=0.097 .
\]

The sign change of \(\delta\) between 5.0 and 5.2 eV comes from folding: the unfolded difference goes from 54° to 40°, and \(C\) is positive at both energies. Between 5.2 and 5.4 eV the unfolded difference itself changes sign, from 40° to −12°. So does \(C\), which is continuous and must therefore pass through zero. The frames coincide there at an isolated energy, without becoming fixed.

Now try your plan with one fixed angle, chosen to make the discarded element small over the whole band. Minimizing the squared off-diagonal element, summed uniformly over 4.5–6.0 eV, gives 22.5°. The discarded element then has an rms size of 0.61 relative to the rms of \(\sqrt{|S|^2+|T|^2}\). The average of \(|-S\sin2\psi+T\cos2\psi|^2\) over \(\psi\) is \((|S|^2+|T|^2)/2\), so the best angle can never leave more than \(1/\sqrt2=0.71\). In this model the best fixed frame is not far from that bound. The frame you proposed, taken from the transparent region (81° at 2 eV), is worse still and leaves 0.76. These figures belong to the model: with Gaussian lines the best frame leaves 0.48, and with dipoles at 110°, 25° and 110°, closer to a common frame, only 0.13.

**Why moving axes do not rescue two scalar spectra**

You could diagonalize \(\varepsilon'\) and \(\varepsilon''\) separately at each energy and treat their principal values as ordinary optical constants. Causality forbids this in general. Kramers-Kronig relations connect elements in a fixed frame. For an isotropic high-energy background,

\[
w'(E)=\frac2\pi\,P\!\int_0^\infty\frac{x\,w''(x)}{x^2-E^2}\,dx .
\]

Thus \(\phi_I\) reflects the transitions absorbing at \(E\), while \(\phi_R\) reflects a weighted vector sum over the whole spectrum. If \(w''\) kept one direction at all energies, \(w'\) would lie along the same line. Using principal values replaces the vector \(w''\) by its length and loses the cancellation between directions. At 2 eV this predicts a splitting of \(\varepsilon'\) of 0.232, whereas the true model value is 0.190, an error of 22% of the true value.

**What light along b does**

For propagation along b the field lies in the a-c plane and \(n^2\mathcal E=\varepsilon\mathcal E\), where \(\mathcal E\) is the electric field. Because \((S\sigma_z+T\sigma_x)^2=(S^2+T^2)\mathbf 1\), the eigenvalues are \(n^2=m\pm q\), with \(q=\sqrt{S^2+T^2}\). Write \(S=q\cos2\theta\) and \(T=q\sin2\theta\). The eigenvector for \(+q\) is \((\cos\theta,\sin\theta)\), since \(S\cos\theta+T\sin\theta=q\cos(2\theta-\theta)\), and likewise for the second component.

So the complex matrix can be diagonalized, but by a complex angle \(\theta=\alpha+i\beta\):

\[
\begin{pmatrix}\cos\theta\\ \sin\theta\end{pmatrix}
=\cosh\beta\begin{pmatrix}\cos\alpha\\ \sin\alpha\end{pmatrix}
+i\sinh\beta\begin{pmatrix}-\sin\alpha\\ \cos\alpha\end{pmatrix}.
\]

This is an ellipse with axis ratio \(\tanh|\beta|\). The other mode has \(\theta+90^\circ\): a perpendicular major axis and the same handedness. At 5.0 eV the major axes lie at 18° and 108° and the axis ratio is 0.26. If \(q=0\) while \(S,T\neq0\), the two modes merge and this diagonalization fails.

**Can you measure it?**

Consider a free-standing film of thickness \(d\) in vacuum, with light along b. With \(k=2\pi/\lambda\), each mode is transmitted with amplitude

\[
t_j=\left[\cos(n_jkd)-\frac i2\left(n_j+\frac1{n_j}\right)\sin(n_jkd)\right]^{-1}.
\]

The matrix \((S\sigma_z+T\sigma_x)/q\) equals \(+1\) on mode 1 and \(-1\) on mode 2, so the film's transmission matrix is

\[
t=\frac{t_1+t_2}2\mathbf 1+\frac{t_1-t_2}{2q}(S\sigma_z+T\sigma_x).
\]

Between crossed polarizers at \(\psi\) and \(\psi+90^\circ\), the amplitude is \(\frac12(t_1-t_2)\sin2(\theta-\psi)\), by the off-diagonal formula above. With \(|\sin(X+iY)|^2=\sin^2X+\sinh^2Y\), the leakage is

\[
I_\perp=\tfrac14|t_1-t_2|^2\left[\sin^22(\alpha-\psi)+\sinh^22\beta\right].
\]

A shared real frame has \(\beta=0\) and an angle of complete extinction. Misaligned frames leave a floor at every angle, unless two distinct modes happen to have \(t_1=t_2\). Where the modes merge (\(q=0\)), \(t_1=t_2\) as well, but \((t_1-t_2)/q\) tends to a finite limit and the floor generally remains.

For 50 nm at 5.0 eV, \(kd=2\pi(50/248.0)=1.267\). The indices \(1.907+0.067i\) and \(1.885+0.272i\) give \(t_1=-0.575+0.614i\) and \(t_2=-0.436+0.492i\), so \(|t_1-t_2|^2/4=0.0086\). The modes \((\cos\theta,\sin\theta)\) and \((-\sin\theta,\cos\theta)\) each have squared length \(\cosh2\beta\), and their inner product has size \(|\sin(\theta^*-\theta)|=\sinh2|\beta|\). Their normalized overlap is therefore \(\tanh2|\beta|=0.4834\), hence \(\sinh^22\beta=0.4834^2/(1-0.4834^2)=0.305\). The floor is \(0.0086\times0.305=2.6\times10^{-3}\) of the incident intensity, at \(\psi=18^\circ\), or \(3.6\times10^{-3}\) of the parallel transmission there. A polarizer pair with an extinction ratio of \(10^{-4}\) at this wavelength would resolve it. The floor depends strongly on energy: in the same model it is \(6\times10^{-7}\) at 4.0 eV, \(5.5\times10^{-5}\) at 4.6 eV, zero at 5.34 eV where \(C=0\), and \(4\times10^{-3}\) at 5.6 eV, so it is visible only inside the absorbing region. Setting the polarizer along \(\phi_R\) instead gives \(9.9\times10^{-3}\).

**How far to trust this for real β-Ga₂O₃**

The real crystal also has its absorption edge near 5 eV, with an onset that depends on polarization. Its index is already roughly 1.9 in the visible and rises towards the edge, so the model's value near 1.9 at 5 eV is probably low. Changing the isotropic background would alter the film transmission but not the angles.

The line shape matters strongly below the edge. At 4.0 eV the Lorentz form gives an absorption coefficient of \(8\times10^3\) cm⁻¹, against about \(10^{-2}\) cm⁻¹ for Gaussian lines of equal width and strength, so \(\phi_I\) well below the edge is a product of the tails. At 5.0 eV, Gaussian lines change \(\delta\) from −36° to −29°. A background splitting of 0.1 puts \(|\delta|\) between 30° and 43°, depending on its orientation. A rigid thermal red shift of 0.05 eV gives −27.5°. Band filling at \(10^{19}\) cm⁻³ with a mass of 0.3 \(m_e\), treated as a rigid blue shift by the zero-temperature Fermi energy of 0.056 eV, gives +35°; this neglects thermal smearing and the opposing narrowing of the gap. The free-carrier term itself changes \(\varepsilon\) by only about 0.002. Taken one at a time, these changes leave a misalignment of tens of degrees. The dipole angles, which were chosen rather than fitted, matter more. At 5.0 eV, making the two lowest dipoles perpendicular (110° and 20°) gives \(\delta=-28^\circ\) and a floor of \(1.2\times10^{-3}\); angles of 110°, 25° and 110° give \(-24^\circ\) but a floor of only \(7\times10^{-5}\); and turning the third dipole alone moves \(|\delta|\) anywhere between 0° and about 40°. Neither the size nor the folded sign of \(\delta\), nor the height of the floor, is a prediction for a given sample. The free-standing film with light along b is an idealization: the easy cleavage planes (100) and (001) both contain b, so thin cleaved flakes do not offer this geometry. Films with rotated crystal domains, or on a birefringent substrate, need their own transmission model.

For your fit, keep \(\varepsilon_{xx}\), \(\varepsilon_{xy}\) and \(\varepsilon_{yy}\) as three Kramers-Kronig-consistent complex functions in a fixed crystal frame, plus \(\varepsilon_{zz}\) for b. Also require \(\varepsilon''_{xx}\), \(\varepsilon''_{yy}\) and \(\varepsilon''_{zz}\) to be non-negative and \(\varepsilon''_{xx}\varepsilon''_{yy}\ge(\varepsilon''_{xy})^2\) at every energy; otherwise the fitted crystal could amplify light for some polarization. Calculate the angles afterwards.

## Values computed for the example and the checks

```
transitions: E0 eV, width eV, strength eV^2, angle deg
  5.0  0.4  2.0  110
  5.4  0.4  2.0  30
  6.5  1.0  6.0  80
isotropic background permittivity: 3.2
E eV | wavelength nm | phi_R deg | phi_I deg | delta deg
  2.0 | 619.9 | 80.6 | 81.9 | 1.3
  3.0 | 413.3 | 81.3 | 83.3 | 2.0
  4.0 | 310.0 | 83.6 | 88.5 | 4.8
  4.6 | 269.5 | 88.4 | 99.4 | 11.1
  4.8 | 258.3 | 88.7 | 104.1 | 15.4
  5.0 | 248.0 | 51.7 | 105.3 | -36.4
  5.2 | 238.4 | 35.9 | 76.0 | 40.0
  5.4 | 229.6 | 50.8 | 38.8 | -12.0
  5.6 | 221.4 | 93.9 | 49.1 | -44.8
  6.0 | 206.6 | 86.5 | 76.6 | -9.9
lossless turn of phi_R, 2.0 to 4.6 eV: 10.48 deg
at 5.0 eV: eps_xx = 3.5026+0.2606j
  eps_xy = 0.2240-0.2242j
  eps_yy = 3.6088+1.0202j
  S = -0.0531-0.3798j, T = 0.2240-0.2242j
  C = 0.09697
  complex indices: 1.9074+0.0671j, 1.8845+0.2718j
  mode major axes: 18.1, 108.1 deg
  mode axis ratio: 0.2577
  mode overlap: 0.4834
true Re eps splitting at 2 eV: 0.1902
splitting from KK of principal values: 0.2319
film thickness: 50 nm
least crossed leakage: 2.615e-03 at 18.1 deg
parallel transmission there: 0.7305
leakage/parallel ratio: 3.579e-03
leakage along phi_R: 9.900e-03
leakage along phi_I: 2.697e-03
best fixed frame, 4.5-6.0 eV: 22.5 deg
rms off-diagonal / rms anisotropy: 0.610
neglected effects at the main energy:
  background splitting 0.1: |delta| 30.1 to 42.7 deg
  Gaussian lines: delta -28.9 deg
  thermal shift -0.05 eV: delta -27.5 deg
  carriers 1e+19 cm^-3, mass 0.3 m_e
  band filling 0.056 eV: delta 34.7 deg
  Drude |change of eps|: 1.84e-03
  phi_R turn, 10% mass anisotropy: 0.011 deg
  lattice |change of eps|: 2.80e-03
  spatial dispersion (n*1.2 nm/wavelength)^2: 8.5e-05
  absorption at 4.0 eV, Lorentz: 7.54e+03 cm^-1
  absorption at 4.0 eV, Gaussian: 8.04e-03 cm^-1
```
